# Linear stability of gentlest ascent dynamics

## 1. Premises and conventions

**Surface.** The potential energy $V(x)$ is defined for $x\in\mathbb R^N$, $N\ge2$, and has continuous derivatives up to fourth order. Coordinates, energy and time are dimensionless. The scalar product is Euclidean, vectors are columns, and $I$ is the unit matrix. The gradient, the Hessian and the third derivatives are

$$g_a=\partial_aV,\qquad H_{ab}=\partial_a\partial_bV,\qquad T_{abc}=\partial_a\partial_b\partial_cV .$$

$H$ and $T$ are symmetric in all their indices. For a vector $\xi$, $T[\xi]$ denotes the matrix with entries $\sum_cT_{abc}\xi_c$.

**Dynamics.** Gentlest ascent dynamics moves a point $x$ together with a direction $v$:

$$\dot x=F(x,v)=-g+2(g\cdot v)\,v, \tag{1}$$

$$\dot v=G(x,v)=-Hv+(v\cdot Hv)\,v. \tag{2}$$

Here $g$ and $H$ are evaluated at the current $x$, and $|v|=1$ at $t=0$.

**Terms for the surface.** A *stationary point* has $g=0$. Its *index* is the number of negative eigenvalues of $H$. It is *nondegenerate* if $H$ has no zero eigenvalue. An *index-1 saddle* is a nondegenerate stationary point of index 1, and its *unstable mode* is the eigenvector of the negative eigenvalue.

**Terms for the dynamics.** A *fixed point* is a pair $(x,v)$ with $F=G=0$. It is

- *stable* if trajectories that start close enough to it stay in any prescribed neighbourhood, and *unstable* otherwise;
- *asymptotically stable* if it is stable and all trajectories that start close enough converge to it;
- *linearly stable* if every eigenvalue of the Jacobian there has a negative real part.

**Theorems used.** Both are due to Lyapunov and hold for a continuously differentiable vector field.

- *Linearisation theorem.* A linearly stable fixed point is asymptotically stable. A fixed point whose Jacobian has an eigenvalue with positive real part is unstable.
- *Direct method.* Let a continuously differentiable function $L$ vanish at a fixed point, with $L>0$ and $\dot L<0$ at all other points of a neighbourhood. Then the fixed point is asymptotically stable.

$F$ and $G$ contain derivatives of $V$ up to second order. They are therefore twice continuously differentiable, and both theorems apply.

## 2. Structure of the equations

**The length of $v$ is conserved.** Write $\rho=v\cdot Hv$ and $s=|v|^2-1$. From (2),

$$\dot s=2v\cdot\dot v=-2\rho+2\rho|v|^2=2\rho\,s. \tag{3}$$

Along a trajectory this gives $s(t)=s(0)\exp\left(2\int_0^t\rho\,dt'\right)$, so $s(0)=0$ implies $s(t)=0$. The motion stays on the state space $\mathcal M=\mathbb R^N\times S^{N-1}$, where $S^{N-1}$ is the unit sphere. Its dimension is $2N-1$. Stability refers to $\mathcal M$ unless stated otherwise.

**The position follows a reflected force.** Equation (1) reads

$$\dot x=-R\,g,\qquad R=I-2vv^{\mathsf T}. \tag{4}$$

For a unit vector $v$ we have $Rv=-v$, and $Ru=u$ for every $u\perp v$. Thus $R$ is a reflection and $R^2=I$. The point moves uphill along $v$ and downhill in the directions perpendicular to $v$.

**The direction lowers the curvature.** Equation (2) reads

$$\dot v=-PHv,\qquad P=I-vv^{\mathsf T}, \tag{5}$$

where $P$ projects onto the plane perpendicular to $v$. If $x$ is held fixed, the curvature $\rho$ along $v$ obeys $\dot\rho=2Hv\cdot\dot v=-2|PHv|^2\le0$.

**The sign of $v$ is immaterial.** $F$ is even in $v$ and $G$ is odd. If $(x(t),v(t))$ is a solution, so is $(x(t),-v(t))$, and the two have the same stability.

**The energy is not monotonic.** From (1),

$$\dot V=g\cdot\dot x=-|g|^2+2(g\cdot v)^2 .$$

For $g\ne0$ this is positive when $v\parallel g$ and negative when $v\perp g$. So $V$ cannot serve as the function $L$ of the direct method, and we linearise instead.

## 3. Fixed points

$R$ is invertible, so by (4) $F=0$ is equivalent to $g=0$. By (2), $G=0$ is equivalent to $Hv=\rho v$. The fixed points on $\mathcal M$ are therefore the pairs

$$(x^*,v^*):\qquad g(x^*)=0,\qquad H(x^*)\,v^*=\lambda_1v^*,\qquad |v^*|=1. \tag{6}$$

Every stationary point, of any index, yields fixed points. If its $N$ Hessian eigenvalues are distinct, it yields $2N$ of them, in $N$ pairs $\pm v^*$.

Fix one such pair $(x^*,v^*)$. From here on $H$ and $T$ without an argument are taken at $x^*$. Since $H$ is real and symmetric, $v^*$ can be completed to an orthonormal eigenbasis:

$$e_1=v^*,\qquad He_j=\lambda_je_j,\qquad j=1,\dots,N.$$

**The label 1 marks the eigenvector along which $v^*$ points.** No ordering is implied, and $\lambda_1$ need not be the lowest eigenvalue. Components refer to this basis. The index $j$ runs from 1 to $N$, and the index $i$ from 2 to $N$.

## 4. Linearisation

Put $x=x^*+\xi$ and $v=e_1+\eta$. For the moment $\eta$ is unconstrained. Let $O_2$ stand for terms of second order in $(\xi,\eta)$. By Taylor's theorem,

$$g(x)=H\xi+O_2,\qquad H(x)=H+T[\xi]+O_2 .$$

**Position equation.** Both terms of (1) contain $g$, which is already of first order. Keeping $\eta$ in either factor $v$ would give a term of second order, so $v$ may be replaced by $e_1$:

$$\dot\xi=-H\xi+2(e_1\cdot H\xi)\,e_1+O_2 . \tag{7}$$

No term linear in $\eta$ appears. The reason is that $F(x^*,v)=0$ for every $v$: turning the direction at a stationary point exerts no force on the position.

Now use $e_j\cdot H\xi=\lambda_j\xi_j$. The first component of (7) is $-\lambda_1\xi_1+2\lambda_1\xi_1$, and the second term of (7) contributes nothing to the other components. To first order,

$$\dot\xi_1=\lambda_1\xi_1,\qquad \dot\xi_i=-\lambda_i\xi_i . \tag{8}$$

**Direction equation.** Expand the pieces of (2) in turn. First,

$$H(x)\,v=\lambda_1e_1+H\eta+T[\xi]e_1+O_2 .$$

Take the scalar product with $v=e_1+\eta$ and use $e_1\cdot H\eta=\lambda_1\eta_1$:

$$\rho=\lambda_1+2\lambda_1\eta_1+e_1\cdot T[\xi]e_1+O_2 .$$

Multiply by $v$:

$$\rho\,v=\lambda_1e_1+\lambda_1\eta+\big(2\lambda_1\eta_1+e_1\cdot T[\xi]e_1\big)e_1+O_2 .$$

Subtract the first expansion from the third. The terms $\lambda_1e_1$ cancel, and

$$\dot\eta=(\lambda_1I-H)\,\eta+2\lambda_1\eta_1e_1-\big(I-e_1e_1^{\mathsf T}\big)T[\xi]e_1+O_2 . \tag{9}$$

The first and third terms of (9) have no component along $e_1$, and the second has none along $e_i$. To first order,

$$\dot\eta_1=2\lambda_1\eta_1, \tag{10}$$

$$\dot\eta_i=(\lambda_1-\lambda_i)\,\eta_i-\sum_jT_{i1j}\,\xi_j . \tag{11}$$

Equation (10) is the linear form of (3), because $s=2\eta_1+O_2$ and $\rho=\lambda_1$ at the fixed point.

**Constraint.** On the unit sphere near $e_1$,

$$\eta_1=\Big(1-\sum_i\eta_i^2\Big)^{1/2}-1=O_2 .$$

So $\eta_1$ is not an independent variable, and (10) drops out. The $2N-1$ numbers $(\xi_1,\dots,\xi_N,\eta_2,\dots,\eta_N)$ are local coordinates on $\mathcal M$, and (8) and (11) are the linearised dynamics in them.

## 5. The Jacobian and its spectrum

In these coordinates the Jacobian is block lower triangular:

$$J=\begin{pmatrix}A&0\\ C&B\end{pmatrix}, \tag{12}$$

$$A=\operatorname{diag}(\lambda_1,-\lambda_2,\dots,-\lambda_N),$$

$$B=\operatorname{diag}(\lambda_1-\lambda_2,\dots,\lambda_1-\lambda_N),\qquad C_{ij}=-T_{i1j}.$$

$A$ is $N\times N$ and acts on the position. $B$ is $(N-1)\times(N-1)$ and acts on the direction. $C$ is $(N-1)\times N$ and describes how a displacement turns the direction.

The determinant of a block triangular matrix is the product of the determinants of its diagonal blocks. Hence

$$\det(\mu I-J)=(\mu-\lambda_1)\prod_{i=2}^N(\mu+\lambda_i)\prod_{i=2}^N(\mu-\lambda_1+\lambda_i).$$

The $2N-1$ eigenvalues of $J$ are

$$\boxed{\;\mu=\lambda_1,\qquad \mu=-\lambda_i,\qquad \mu=\lambda_1-\lambda_i\qquad(i=2,\dots,N).\;} \tag{13}$$

All are real. The third derivatives sit in $C$ and do not enter the spectrum.

## 6. Stability criterion

**Theorem.** Under the premises of Section 1, let $(x^*,v^*)$ be a fixed point on $\mathcal M$.

(a) It is linearly stable if and only if $x^*$ is an index-1 saddle and $v^*$ lies along its unstable mode.

(b) In that case it is asymptotically stable.

(c) If $x^*$ is nondegenerate and the condition in (a) fails, the fixed point is unstable.

**Proof of (a).** Suppose all the eigenvalues (13) are negative. The first two families then give

$$\lambda_1<0,\qquad \lambda_i>0\quad(i=2,\dots,N). \tag{14}$$

So $H$ has one negative eigenvalue and no zero eigenvalue, and $v^*=e_1$ is the eigenvector of the negative one. Conversely, at an index-1 saddle with $v^*$ along the unstable mode, (14) holds. The first two families are then negative, and so is the third, since $\lambda_1-\lambda_i<\lambda_1<0$. The direction block adds no condition of its own.

**Proof of (b).** Apply the first part of the linearisation theorem.

**Proof of (c).** No $\lambda_j$ is zero and (14) fails, so either $\lambda_1>0$ or some $\lambda_i<0$. In both cases $A$, and with it $J$, has a positive eigenvalue. The second part of the linearisation theorem gives instability. The argument does not use $B$, so it covers repeated Hessian eigenvalues as well. ∎

Among fixed points with a nonsingular Hessian, the stable ones are thus the index-1 saddles with $v$ along the unstable mode, and no others. The statement is local: it concerns trajectories whose position and direction both start near the fixed point.

**Number of growing modes.** Let the Hessian eigenvalues be distinct and nonzero, let the index be $m$, and let $\lambda_1$ be the $k$-th lowest eigenvalue. Count the positive eigenvalues of $J$.

- $B$ has one for each $\lambda_i<\lambda_1$, which makes $k-1$.
- If $k\le m$, then $\lambda_1<0$, and $A$ has one for each of the other $m-1$ negative curvatures.
- If $k>m$, then $\lambda_1>0$, and $A$ has this one and one for each of the $m$ negative curvatures.

The total is

$$n_+=\begin{cases}m+k-2,&k\le m,\\ m+k,&k>m.\end{cases} \tag{15}$$

Since $k\ge1$, $n_+=0$ requires $m=k=1$, in agreement with the theorem. A minimum with $v$ along its softest mode has $n_+=1$, and the growing displacement is $\xi_1$: the point climbs out along the direction of least curvature.

**Role of the condition $|v|=1$.** Regard (1) and (2) as equations on all of $\mathbb R^{2N}$. A fixed point with $|v^*|=1$ then has the additional eigenvalue $2\lambda_1$ from (10). This is negative under (14), so the criterion for such points is unchanged.

However, the larger space also contains the fixed points $(x^*,0)$. There the linearised equations are $\dot\xi=-H\xi$ and $\dot v=-Hv$, so every nondegenerate minimum with $v=0$ is linearly stable. The condition $|v|=1$ excludes these points.

## 7. Two dimensions and the singular case

For $N=2$ write $x=(X,Y)$ and $v=(\cos\theta,\sin\theta)$, and let $w=(-\sin\theta,\cos\theta)$. Then $\dot v=\dot\theta\,w$, and (2) gives $\dot\theta=-w\cdot H(x)v$. With the double-angle formulas, (1) and (2) become

$$\begin{aligned}\dot X&=V_X\cos2\theta+V_Y\sin2\theta,\\ \dot Y&=V_X\sin2\theta-V_Y\cos2\theta,\\ \dot\theta&=\tfrac12(V_{XX}-V_{YY})\sin2\theta-V_{XY}\cos2\theta.\end{aligned} \tag{16}$$

Subscripts on $V$ denote partial derivatives. At a fixed point with angle $\theta^*$ choose $e_2=w$. Then $\eta_2=\sin(\theta-\theta^*)$, which equals $\theta-\theta^*$ to first order. In the variables $(\xi_1,\xi_2,\eta_2)$, (12) reads

$$J=\begin{pmatrix}\lambda_1&0&0\\ 0&-\lambda_2&0\\ -T_{211}&-T_{212}&\lambda_1-\lambda_2\end{pmatrix}. \tag{17}$$

**Nondegeneracy cannot be dropped from part (c).** Take

$$V=\tfrac14\sigma X^4+\tfrac12Y^2,\qquad\sigma=\pm1,$$

and the fixed point $X=Y=\theta=0$. For both signs $\lambda_1=0$, $\lambda_2=1$ and $T=0$. The Jacobian is the same in the two cases, with eigenvalues $0,-1,-1$.

For $\sigma=+1$, the line $Y=\theta=0$ is invariant under (16), and on it $\dot X=X^3$. Every $X(0)\ne0$ grows without bound, so the fixed point is unstable.

For $\sigma=-1$, (16) reads

$$\dot X=-X^3\cos2\theta+Y\sin2\theta,\qquad \dot Y=-X^3\sin2\theta-Y\cos2\theta,$$

$$\dot\theta=-\tfrac12(1+3X^2)\sin2\theta .$$

Choose $L=\tfrac14X^4+\tfrac12Y^2+\tfrac12\theta^2$. In $\dot L=X^3\dot X+Y\dot Y+\theta\dot\theta$ the terms $\pm X^3Y\sin2\theta$ cancel, leaving

$$\dot L=-(X^6+Y^2)\cos2\theta-\tfrac12(1+3X^2)\,\theta\sin2\theta .$$

For $|\theta|<\pi/4$ this is negative except at the fixed point. By the direct method the fixed point is asymptotically stable, although its Hessian has no negative eigenvalue. The same Jacobian thus belongs to one stable and one unstable fixed point.

## 8. Approach to the saddle

Assume (14) from now on, and order the positive curvatures as $\lambda_2\le\dots\le\lambda_N$. Call the diagonal entries of $A$ and $B$

$$a_1=\lambda_1,\qquad a_i=-\lambda_i,\qquad b_i=\lambda_1-\lambda_i .$$

All are negative. Since $|b_i|=|\lambda_1|+\lambda_i$ exceeds both $|\lambda_1|$ and $\lambda_i$, the smallest and largest decay rates in (13) are

$$\kappa=\min(|\lambda_1|,\lambda_2),\qquad K=|\lambda_1|+\lambda_N . \tag{18}$$

The slowest rate belongs to the position block and the fastest to the direction block.

**Solution of the linear equations.** Equation (8) gives $\xi_j(t)=\xi_j(0)\,e^{a_jt}$. Insert this in (11) and multiply by the integrating factor $e^{-b_it}$:

$$\frac{d}{dt}\big(e^{-b_it}\eta_i\big)=-\sum_jT_{i1j}\,\xi_j(0)\,e^{(a_j-b_i)t}.$$

Integration from 0 to $t$ yields

$$\eta_i(t)=\eta_i(0)\,e^{b_it}-\sum_jT_{i1j}\,\xi_j(0)\,\frac{e^{a_jt}-e^{b_it}}{a_j-b_i}. \tag{19}$$

If $a_j=b_i$, the fraction is replaced by its limit $t\,e^{b_it}$. Because $|a_j|\ge\kappa$ and $|b_i|>\kappa$, every term, including one of this resonant kind, is bounded by a constant times $e^{-\kappa t}$.

**The direction lags.** Suppose a single position mode $j=p$ has the rate $\kappa$, and $\xi_p(0)\ne0$. Apart from the term proportional to $e^{a_pt}$, all terms of (19) decay faster than $e^{-\kappa t}$, so at long times

$$\frac{\eta_i}{\xi_p}\;\to\;-\frac{T_{i1p}}{|b_i|-\kappa}. \tag{20}$$

If $T_{i1p}\ne0$, the error in the direction therefore decays at the slow rate $\kappa$, and not at its own rate $|b_i|$.

Compare this with the eigenvector of the local Hessian $H(x^*+\xi)$ that continues $e_1$. That vector satisfies $G=0$. Setting the right side of (11) to zero gives its components to first order:

$$\eta_i^{\rm loc}=-\frac{1}{|b_i|}\sum_jT_{i1j}\,\xi_j .$$

Hence, for $T_{i1p}\ne0$,

$$\frac{\eta_i}{\eta_i^{\rm loc}}\;\to\;\frac{|b_i|}{|b_i|-\kappa}>1 . \tag{21}$$

The direction $v$ trails the local eigenvector as both turn towards $e_1$.

## 9. Finite time steps

Discretise (1) and (2) by the explicit Euler rule with step $h>0$, and renormalise the direction:

$$x_{n+1}=x_n+hF,\qquad v_{n+1}=\frac{v_n+hG}{|v_n+hG|}, \tag{22}$$

with $F$ and $G$ taken at $(x_n,v_n)$. By (5), $G\perp v_n$. This has two consequences.

- $v_{n+1}=v_n$ requires $G=0$. The map therefore has the same fixed points as the flow.
- $|v_n+hG|^2=1+h^2|G|^2$. Near a fixed point $G$ is of first order, so the normalisation changes (22) at second order.

The Jacobian of the map is thus $I+hJ$. Its eigenvalues, the multipliers, are $1+h\mu$ with $\mu$ from (13). A fixed point of a map is called linearly stable if all its multipliers have modulus below 1.

For real $\mu$ this condition is $-2<h\mu<0$. An eigenvalue $\mu\ge0$ violates it for every $h>0$, so no choice of step makes any other fixed point linearly stable. At an index-1 saddle with $v$ along the unstable mode, the largest rate sets the limit:

$$h<h_{\max}=\frac{2}{K}=\frac{2}{\lambda_N-\lambda_1}. \tag{23}$$

This limit comes from the direction equation. The position block alone would allow any step below the larger value $2/\max(|\lambda_1|,\lambda_N)$.

**Best step.** All rates lie between $\kappa$ and $K$, and both ends occur. The largest modulus of a multiplier is therefore

$$q(h)=\max(1-h\kappa,\;hK-1).$$

The first entry falls with $h$ and the second rises, so $q$ is least where they are equal:

$$h_{\rm opt}=\frac{2}{K+\kappa},\qquad q_{\rm opt}=\frac{K-\kappa}{K+\kappa}. \tag{24}$$

By (18), $K\ge2\kappa$, and hence $q_{\rm opt}\ge1/3$ for the scheme (22).

In two dimensions $v_n+hG=v_n+h\dot\theta\,w$. The second part of (22) then becomes $\theta_{n+1}=\theta_n+\arctan(h\dot\theta)$, with $\dot\theta$ from (16).

## 10. Illustration: the Müller–Brown surface

The model surface is

$$V(X,Y)=\sum_{l=1}^4D_l\exp\big[\alpha_l(X-X_l)^2+\beta_l(X-X_l)(Y-Y_l)+\gamma_l(Y-Y_l)^2\big],$$

with the following assumed dimensionless parameters. All the results below are properties of this model.

| $l$ | $D_l$ | $\alpha_l$ | $\beta_l$ | $\gamma_l$ | $X_l$ | $Y_l$ |
|---|---|---|---|---|---|---|
| 1 | −200 | −1 | 0 | −10 | 1 | 0 |
| 2 | −100 | −1 | 0 | −10 | 0 | 0.5 |
| 3 | −170 | −6.5 | 11 | −6.5 | −0.5 | 1.5 |
| 4 | 15 | 0.7 | 0.6 | 0.7 | −1 | 1 |

**Stationary points.** Two solutions of $g=0$, found by Newton's method from starting points on the lines $Y$ = 1.44 and $Y$ = 0.62, are a minimum M and an index-1 saddle S:

| Point | $X$ | $Y$ | $V$ | Lower curvature | Upper curvature |
|---|---|---|---|---|---|
| M | -0.5582 | 1.4417 | -146.70 | 410.5 | 4068.2 |
| S | -0.8220 | 0.6243 | -40.66 | -750.9 | 490.2 |

**Spectra.** Up to the sign of $v$, each point gives two fixed points, with $v$ along the lower ($k=1$) or the upper ($k=2$) mode. Equations (13) and (15) give:

| Point | $m$ | $k$ | $\lambda_1$ | $-\lambda_2$ | $\lambda_1-\lambda_2$ | $n_+$ |
|---|---|---|---|---|---|---|
| M | 0 | 1 | 410.5 | -4068.2 | -3657.7 | 1 |
| M | 0 | 2 | 4068.2 | -410.5 | 3657.7 | 2 |
| S | 1 | 1 | -750.9 | -490.2 | -1241.1 | 0 |
| S | 1 | 2 | 490.2 | 750.9 | 1241.1 | 3 |

Direct differentiation of the nonlinear equations (16) with respect to $X$, $Y$ and $\theta$ gives the same four spectra. The third row is the one stable fixed point of the four. At the same saddle with $v$ turned by a right angle, all three eigenvalues are positive.

**The stable fixed point.** The unstable mode of S lies at the angle $\theta^*$ = -0.7053 rad. With $e_1=v$ and $e_2=w$ at this angle, the third derivatives in (17) are $T_{211}$ = -3732 and $T_{212}$ = 2425.

Here $\lambda_2<|\lambda_1|$, so the slowest mode is the displacement $\xi_2$ across the unstable mode. The extreme rates (18) are $\kappa$ = 490.2 and $K$ = 1241.1, and $|b_2|-\kappa=|\lambda_1|$. By (20), $\eta_2/\xi_2$ tends to $-T_{212}/|\lambda_1|$ = −3.23. By (21), this is 1.65 times the tilt of the local eigenvector.

**Iteration.** Equations (23) and (24) give $h_{\max}$ = 0.00161, $h_{\rm opt}$ = 0.00116 and $q_{\rm opt}$ = 0.434. At $h_{\rm opt}$ the multipliers of $\xi_1$, $\xi_2$ and $\eta_2$ are 0.133, 0.434 and -0.434.

Start at S displaced by 0.02 in $X$, with $\theta-\theta^*$ = 0.1 rad. Iterate the nonlinear map (22) with $h=h_{\rm opt}$, and let $d_n=|x_n-x^*|$.

| $n$ | $d_n$ | $d_n/d_{n-1}$ | $\theta_n-\theta^*$ (rad) |
|---|---|---|---|
| 1 | 0.00489 | 0.244 | −0.0131 |
| 2 | 0.00155 | 0.316 | 0.0126 |
| 4 | 2.76 × 10⁻⁴ | 0.432 | 0.00195 |
| 6 | 5.20 × 10⁻⁵ | 0.434 | 3.63 × 10⁻⁴ |
| 8 | 9.77 × 10⁻⁶ | 0.434 | 6.85 × 10⁻⁵ |

Position and direction both converge. The ratio of successive distances approaches the larger of the two position multipliers, $1-h_{\rm opt}\lambda_2=q_{\rm opt}$ = 0.434.